# Thermal run-out and the temperature tolerance of wafer alignment

**The statement.** Two wafers carry patterns that coincide when both wafers are at the reference temperature $T_0$. They are joined, centre on centre, while wafer 1 is at $T_0+\Delta T_1$ and wafer 2 is at $T_0+\Delta T_2$. The run-out at the edge of the pattern is

$$\delta=R\,\lvert\alpha_1\Delta T_1-\alpha_2\Delta T_2\rvert .$$

For equal materials, $\delta<d$ holds if and only if

$$\lvert\Delta T_1-\Delta T_2\rvert<\frac{d}{\alpha R}.$$

**Conventions.** $R$ is the radius of the pattern at $T_0$, not its diameter. The coefficients $\alpha_1,\alpha_2,\alpha$ and the tolerance $d$ are positive. A point of the bonding plane is a complex number $z=x+iy$ with the wafer centre at $z=0$. The offset of a pair of marks is the position of the mark on wafer 1 minus the position of its partner on wafer 2. Run-out is the length of the offset caused by unequal expansion.

## Comment 1, beside "matched at the reference temperature"

**Problem 1.** Each wafer is free of external forces, is uniform in temperature and consists of a cubic or isotropic material. Its lengths follow $L(T_0+\Delta T)=L(T_0)(1+\alpha\Delta T)$ with constant $\alpha$. Find the offset of every pair of marks, and from it the edge run-out.

**Solution.** Thermal strain is a symmetric second-rank tensor. In a cubic or isotropic material such a tensor is a multiple of the identity, so all directions stretch by the same factor

$$\lambda_i=1+\alpha_i\Delta T_i .$$

A uniform stretch fits together without gaps and needs no stress, so it satisfies equilibrium with free surfaces. With the centre held at the origin, a mark that was at $z$ moves to $\lambda_i z$.

One wafer is turned over for face-to-face joining. Turning over replaces $z$ by its complex conjugate $\bar z$, up to a rotation. Since $\lambda_i$ is real, $\overline{\lambda_i z}=\lambda_i\bar z$: a radial stretch stays a radial stretch. Both patterns can therefore be described in one set of coordinates, in which partners share the same $z$ at $T_0$.

The offset is

$$e(z)=(\lambda_1-\lambda_2)z=(\alpha_1\Delta T_1-\alpha_2\Delta T_2)\,z .$$

Its length grows in proportion to $\lvert z\rvert$ and is largest at $\lvert z\rvert=R$, where it equals $R\lvert\alpha_1\Delta T_1-\alpha_2\Delta T_2\rvert$. The 1 in each stretch factor has cancelled because the patterns match at $T_0$. The radius enters, rather than the diameter, because the centres coincide.

## Comment 2, beside "centre on centre"

**Problem 2.** An aligner can shift and rotate wafer 2. Can it bring the largest offset below $R\lvert\lambda_1-\lambda_2\rvert$? What happens if it makes one pair of edge marks coincide instead of the centres? Which reading on two pairs of marks shows that the alignment is centred?

**Solution.** Let wafer 2 be rotated by $\omega$ and shifted by $t$. Its marks lie at $\lambda_2e^{i\omega}z+t$, so the offset is

$$e(z)=mz-t,\qquad m=\lambda_1-\lambda_2e^{i\omega}.$$

By the triangle inequality, $\lvert e(z)\rvert\le\lvert m\rvert R+\lvert t\rvert$ on the whole pattern. The bound is reached: as $z$ runs round the edge, $mz$ takes every direction, including the one opposite to $t$. If $m=0$ or $t=0$, the bound is reached at any edge point. Hence

$$\max_{\lvert z\rvert\le R}\lvert e(z)\rvert=\lvert m\rvert R+\lvert t\rvert .$$

The rotation enters through

$$\lvert m\rvert^2=\lambda_1^2+\lambda_2^2-2\lambda_1\lambda_2\cos\omega=(\lambda_1-\lambda_2)^2+4\lambda_1\lambda_2\sin^2\frac{\omega}{2}.$$

Both stretch factors are positive, so the last term is not negative. The smallest possible maximum is $R\lvert\lambda_1-\lambda_2\rvert$, reached with $t=0$ and $\omega=0$. Shift and rotation cannot remove run-out; at best they add nothing to it.

Now let the marks at $z=R$ coincide, with $\omega=0$. This needs $t=(\lambda_1-\lambda_2)R$, and the largest offset becomes

$$2R\lvert\lambda_1-\lambda_2\rvert,$$

found at the opposite edge, $z=-R$. The diameter belongs in the formula for this kind of alignment.

For the two-pair reading, take marks at $z=b$ and $z=-b$ with $b$ real and positive. Then

$$e(b)+e(-b)=-2t,\qquad e(b)-e(-b)=2mb .$$

Equal and opposite offsets therefore mean $t=0$. The imaginary part of $m$ is $-\lambda_2\sin\omega$, so offsets along the line through the two marks mean $\sin\omega=0$, which for a rotation of less than half a turn is $\omega=0$. What remains at each mark is $b\lvert\lambda_1-\lambda_2\rvert$. Multiplied by $R/b$, it gives the edge run-out.

## Comment 3, beside "$\alpha$"

**Problem 3.** Tables may define the expansion coefficient locally, by $a=(1/L)\,dL/dT$, and $a$ may vary with temperature. Find the run-out of two wafers of the same material under this definition. Which value of the coefficient belongs in the tolerance?

**Solution.** Let $\theta=T-T_0$. Integrating $d\ln L=a\,d\theta$ from the reference temperature gives

$$\lambda_i=e^{A_i},\qquad A_i=\int_0^{\Delta T_i}a(\theta)\,d\theta .$$

Taking out the factor $e^{(A_1+A_2)/2}=\sqrt{\lambda_1\lambda_2}$ from the difference of the two exponentials gives

$$\lambda_1-\lambda_2=2\sqrt{\lambda_1\lambda_2}\,\sinh\frac{A_1-A_2}{2},\qquad A_1-A_2=\int_{\Delta T_2}^{\Delta T_1}a(\theta)\,d\theta .$$

To first order in the thermal strains, the root is 1 and the hyperbolic sine equals its argument. The run-out is then

$$\delta=R\left\lvert\int_{\Delta T_2}^{\Delta T_1}a(\theta)\,d\theta\right\rvert .$$

The integral covers the interval between the two wafer temperatures. The stretch from $T_0$ up to that interval is common to both wafers and has dropped out.

For a coefficient that varies linearly, $a(\theta)=\alpha+\beta\theta$, the integral is

$$(\Delta T_1-\Delta T_2)\,(\alpha+\beta\bar\theta),\qquad \bar\theta=\frac{\Delta T_1+\Delta T_2}{2}.$$

The tolerance therefore takes the coefficient at the mean temperature of the two wafers, not at $T_0$. With $\beta=0$ the two values agree, and the statement at the top is recovered.

The same formula shows what a common offset does when $a=\alpha$ is constant. The root becomes $e^{\alpha\bar\theta}$, so the run-out is multiplied by a factor that differs from 1 by $e^{\alpha\bar\theta}-1$. In the linear length law of Problem 1 this factor is absent, because there $\lambda_1-\lambda_2=\alpha(\Delta T_1-\Delta T_2)$ without further terms.

## Comment 4, beside "joined"

**Problem 4.** After joining, the wafers come to a common temperature. Does the run-out disappear? Assume that the interface does not slip.

**Solution.** Let a pair of marks lie at $x_1$ and $x_2$ in the interface at the moment of joining, so that the offset is $x_1-x_2$. Without slip, both faces share one later displacement field $U$. The new offset is

$$x_1-x_2+U(x_1)-U(x_2).$$

If the gradient of $U$ has a norm of at most $\eta$ in the interface, then $\lvert U(x_1)-U(x_2)\rvert\le\eta\lvert x_1-x_2\rvert$. The length of the offset changes by at most the fraction $\eta$. To first order in strain, the run-out is frozen at its value at joining.

The temperature difference has gone, so the mismatch must be stored in another form. Take two wafers of the same material and thickness, held flat, with uniform in-plane strain, now both at $T_0+\Delta T_f$. Let $\varepsilon$ be the strain of the pair since joining. Relative to $T_0$, wafer $i$ has the total strain $\alpha\Delta T_i+\varepsilon$, of which $\alpha\Delta T_f$ is thermal. The elastic part is

$$\varepsilon_i=\alpha\Delta T_i+\varepsilon-\alpha\Delta T_f .$$

No net in-plane force acts on the pair, and the two wafers are equally stiff, so $\varepsilon_1+\varepsilon_2=0$. This gives

$$\varepsilon=\alpha\left(\Delta T_f-\frac{\Delta T_1+\Delta T_2}{2}\right),\qquad \varepsilon_1=-\varepsilon_2=\frac{\alpha(\Delta T_1-\Delta T_2)}{2}.$$

The wafer that was hotter at joining is left stretched and the other is left compressed. The radius times the difference of the two stored strains is

$$R\lvert\varepsilon_1-\varepsilon_2\rvert=\alpha R\lvert\Delta T_1-\Delta T_2\rvert,$$

which is the run-out again. Equalising the temperatures after joining turns a thermal mismatch into an elastic one and leaves the marks apart.

## Comment 5, beside "if and only if"

**Problem 5.** Derive the tolerance for equal materials. Then include a shift error $t$, and find the permitted error of each wafer temperature if both are controlled to within $\pm\tau$ of the same set point $T_0+\Delta T_s$. Treat the last question for unequal materials first.

**Solution.** With $\alpha_1=\alpha_2=\alpha$ the run-out is $\alpha R\lvert\Delta T_1-\Delta T_2\rvert$. Dividing $\delta<d$ by the positive number $\alpha R$ gives the stated condition, and multiplying leads back. The condition is thus both necessary and sufficient. It restricts the difference of the offsets and leaves their common value free.

With a shift error and no rotation, Problem 2 gives the largest offset $\delta+\lvert t\rvert$. For $\lvert t\rvert<d$ the condition becomes

$$\lvert\Delta T_1-\Delta T_2\rvert<\frac{d-\lvert t\rvert}{\alpha R}.$$

The shift error is subtracted in full, because at some edge mark the run-out offset $mz$ points opposite to the shift $t$ of wafer 2, so that the lengths add in $mz-t$.

For the control band, write $\Delta T_1=\Delta T_s+p$ and $\Delta T_2=\Delta T_s+q$ with $\lvert p\rvert,\lvert q\rvert\le\tau$. Then

$$\alpha_1\Delta T_1-\alpha_2\Delta T_2=(\alpha_1-\alpha_2)\Delta T_s+\alpha_1p-\alpha_2q .$$

The triangle inequality bounds the size of the right-hand side. The bound is reached when $p$ and $q$ have the size $\tau$, opposite signs, and $p$ the sign of $(\alpha_1-\alpha_2)\Delta T_s$; if that product is zero, either sign will do. The worst run-out is

$$\delta_{\max}=R\left[\lvert\alpha_1-\alpha_2\rvert\,\lvert\Delta T_s\rvert+(\alpha_1+\alpha_2)\tau\right].$$

For unequal coefficients, a set point other than $T_0$ uses up part of the tolerance. For equal materials its term vanishes, and $\delta_{\max}<d$ becomes

$$\tau<\frac{d}{2\alpha R}.$$

The permitted error of each wafer is half the permitted difference, since the two errors can have opposite signs.

## Comment 6, beside "the temperature of a wafer"

**Problem 6.** The temperature of each wafer now depends on the distance $r$ from the centre. The wafers are thin, free, isotropic elastic discs of radius $R$, with equal constants $\alpha$, $E$ and $\nu$, in plane stress. Which temperature fixes the edge run-out? Does a small edge run-out guarantee a small offset everywhere?

**Solution.** Linear elasticity lets the displacement fields of the two wafers be subtracted. Their difference $u(r)$ solves the problem of one disc with the temperature $\vartheta(r)=\Delta T_1(r)-\Delta T_2(r)$. The stresses of that problem are

$$\sigma_r=\frac{E}{1-\nu^2}\left[u'+\nu\frac{u}{r}-(1+\nu)\alpha\vartheta\right],\qquad \sigma_\varphi=\frac{E}{1-\nu^2}\left[\frac{u}{r}+\nu u'-(1+\nu)\alpha\vartheta\right].$$

Radial equilibrium, $\sigma_r'+(\sigma_r-\sigma_\varphi)/r=0$, becomes

$$\frac{d}{dr}\left[\frac1r\frac{d(ru)}{dr}\right]=(1+\nu)\alpha\frac{d\vartheta}{dr}.$$

Two integrations, with $u$ finite at the centre, give

$$u=(1+\nu)\alpha\frac{J(r)}{r}+Cr,\qquad J(r)=\int_0^r\vartheta(s)\,s\,ds .$$

Inserting this into $\sigma_r(R)=0$ cancels the terms with $\vartheta(R)$ and leaves $C=(1-\nu)\alpha J(R)/R^2$. At the edge the two terms add up to

$$u(R)=\frac{2\alpha J(R)}{R}=\alpha R\,\langle\vartheta\rangle,\qquad \langle\vartheta\rangle=\frac{2}{R^2}\int_0^R\vartheta\,r\,dr .$$

The edge run-out follows the area average of the temperature difference. Poisson's ratio has dropped out.

The interior can behave differently. Take $\vartheta=q\left(r^2/R^2-\tfrac12\right)$, whose area average is zero and which rises by $q>0$ from centre to edge. Then $J(r)=-\tfrac14qr^2(1-r^2/R^2)$, $C=0$, and

$$u=-\frac{(1+\nu)\alpha q}{4}\,r\left(1-\frac{r^2}{R^2}\right).$$

The offset vanishes at the edge and has its greatest size at $r=R/\sqrt3$:

$$\lvert u\rvert_{\max}=\frac{(1+\nu)\,\alpha qR}{6\sqrt3}.$$

With the centres aligned, a reading at the edge thus certifies the whole pattern when both wafers are uniform in temperature, but not for an arbitrary radial profile.

## Comment 7, beside "tolerance"

**Problem 7.** Two silicon wafers of 300 mm diameter, patterned out to the edge, are matched at $T_0=$ 293 K. The offset budget is 50 nm.

(a) Find the permitted temperature difference and the permitted error of each wafer.

(b) The wafers are joined at $\Delta T_1=$ 1.30 K and $\Delta T_2=$ 1.22 K. Is the budget met with the centres aligned? Is it met with a shift error of 20 nm, or with one pair of edge marks made to coincide?

(c) How does the permitted difference change if the coefficient rises with temperature and the mean offset is 10 K?

(d) Which centre-to-edge temperature rise exhausts the budget in the profile of Problem 6?

**Solution.** The linear expansion coefficient of silicon is 2.6 ppm/K (compiled value at 293 K, Kaye and Laby Online (NPL)). It is taken as constant in (a), (b) and (d). The radius is $R=$ 150 mm.

(a) One kelvin of difference produces a run-out of $\alpha R\cdot(1\ \mathrm{K})=$ 390 nm. The permitted difference is therefore

$\lvert\Delta T_1-\Delta T_2\rvert<d/(\alpha R)=$ **0.128 K**.

By Problem 5, each wafer must stay within 0.0641 K of the common set point.

(b) The edge of wafer 1 alone has moved outward by $\alpha R\Delta T_1=$ 507 nm since $T_0$. Most of this is shared by wafer 2, and the run-out is $\alpha R\lvert\Delta T_1-\Delta T_2\rvert=$ 31.2 nm. With the centres aligned, the budget is met.

The shift error raises the largest offset to 51.2 nm, and the budget is exceeded. The permitted difference has shrunk to 0.0769 K, which is less than the difference at joining. If one pair of edge marks coincides instead, the opposite edge is off by twice the run-out, 62.4 nm, and the budget is exceeded again.

(c) Let the coefficient rise by an assumed $\beta=$ 0.01 ppm/K². At the mean offset, the model coefficient is $\alpha+\beta\bar\theta=$ 2.70 ppm/K. By Problem 3, the permitted difference falls to 0.123 K. With a constant local coefficient, the same mean offset would change the run-out by the fraction $e^{\alpha\bar\theta}-1=$ 2.60 × 10⁻⁵, so in this model the slope of the coefficient matters more than the common stretch.

(d) For an isotropic model disc with an assumed Poisson's ratio of 0.25, setting $\lvert u\rvert_{\max}=d$ gives

$$q=\frac{6\sqrt3\,d}{(1+\nu)\alpha R},$$

which is 1.07 K. This rise is larger than the uniform difference permitted in (a), and it uses up the whole budget at $r=R/\sqrt3=$ 86.6 mm while the edge marks coincide.